**Field steepening by extracted holes in a depleted layer**

A hole current density $J$ at speed $v$ adds a density $p=J/(qv)$ to the donor density $N$, where $q$ is the elementary charge, and multiplies the field gradient by $1+p/N$. The program injects holes into an initially empty layer and lets them drift in a field that is updated by Gauss's law. It asserts that the resulting density, peak field and voltage agree with the closed formulas, to one part in a million for saturated holes and to one per cent for field-dependent speed. It also asserts the peak-field ratio at fixed width, the voltage ratio at fixed peak field, and the displacement-current formula. For 100 A/cm² at $10^7$ cm/s the output gives $p=6.24\times10^{13}$ cm⁻³ and a gradient ratio of 2.007 at $N=6.2\times10^{13}$ cm⁻³. At 4 kV the peak field rises from 0.300 to 0.424 MV/cm with saturated holes, and to 0.464 MV/cm with the speed law $1/v=1/v_s+1/(\mu F)$, where $F$ is the field, $v_s=10^7$ cm/s and the low-field mobility $\mu$ is 100 cm²/Vs. The last figure depends on this law: with the same $\mu$ and $v_s$, a sharper approach to saturation gives a lower peak. Material parameters are rough values for 4H silicon carbide.

## Numerical verification

```python
"""
Result under test: holes extracted through a depleted n-type layer add
p = J/(q v) to the donor density N, multiplying the field gradient by 1+p/N.
At equal densities the gradient doubles; at fixed voltage the peak field
therefore rises by sqrt(2), if the hole speed is uniform.

J: hole current density, v: hole speed, F: electric field, U: voltage,
W: depletion width, kappa: relative permittivity, mobility: low-field value.
Closed formulas are evaluated in atomic units. The independent transient
simulation uses V, A, s and cm. Holes enter at x=0, where F=0.
Material parameters are rough typical values for 4H-SiC.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

q = const.e
eps0_cm = const.epsilon_0 / 100.0


def atomic_unit(name):
    return const.physical_constants["atomic unit of " + name][0]


LENGTH = atomic_unit("length") * 100.0
SPEED = atomic_unit("velocity") * 100.0
FIELD = atomic_unit("electric field") / 100.0
POTENTIAL = atomic_unit("electric potential")
CURRENT_DENSITY = atomic_unit("current") / LENGTH**2
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]


def hole_density(J, speed):
    """Density in cm^-3 from the atomic-unit relation p=J/v."""
    return (J / CURRENT_DENSITY) / (speed / SPEED) / LENGTH**3


def gradient(J, N, speed, kappa):
    """Field gradient in V/cm^2 for uniform hole speed."""
    total = (N + hole_density(J, speed)) * LENGTH**3
    return 4 * np.pi * total / kappa * FIELD / LENGTH


def saturated_layer(J, N, speed, kappa, voltage):
    """Peak field in V/cm and width in cm for uniform hole speed."""
    G = gradient(J, N, speed, kappa) * LENGTH / FIELD
    U = voltage / POTENTIAL
    return np.sqrt(2 * G * U) * FIELD, np.sqrt(2 * U / G) * LENGTH


def mobility_layer(J, N, speed, mobility, kappa, voltage):
    """Peak and width when 1/v = 1/v_sat + 1/(mobility*F)."""
    G = gradient(J, N, speed, kappa) * LENGTH / FIELD
    m = mobility * FIELD / SPEED
    B = 4 * np.pi * (J / CURRENT_DENSITY) / (kappa * m)
    F0 = B / G
    U = voltage / POTENTIAL

    def voltage_error(F):
        area = F**2 / 2 - F0 * F + F0**2 * np.log1p(F / F0)
        return area / G - U

    start = np.sqrt(2 * G * U)
    F = brentq(voltage_error, start, 10 * start, xtol=1e-14)
    W = (F - F0 * np.log1p(F / F0)) / G
    return F * FIELD, W * LENGTH


def simulate(J, N, width, speed, mobility, kappa, cells=400):
    """Inject holes into an empty layer and evolve them with Gauss's law."""
    h = width / cells
    dt = 0.4 * h / speed
    steps = int(2.0e-8 / dt)
    p = np.zeros(cells)
    inflow = np.empty(cells)
    for _ in range(steps):
        F = q * h * np.cumsum(N + p) / (kappa * eps0_cm)
        v = 1 / (1 / speed + 1 / (mobility * F))
        outflow = p * v
        inflow[0] = J / q
        inflow[1:] = outflow[:-1]
        p += dt / h * (inflow - outflow)
    F = q * h * np.cumsum(N + p) / (kappa * eps0_cm)
    v = 1 / (1 / speed + 1 / (mobility * F))
    if J > 0:
        assert np.allclose(p * v, J / q, rtol=1e-5)
    voltage = h * (np.sum(F) - F[-1] / 2)
    return F, p, voltage, h


# Inputs
J = 100.0
v_sat = 1.0e7
N = 6.2e13
N_contrast = 2.0e14
kappa = 10.0
kappa_perp = 9.7
voltage = 4000.0
thickness = 300e-4
mobility = 100.0
hot_mobility = 50.0
hot_speed = 8.0e6
temperature = 300.0
hot_temperature = 425.0
voltage_rate = 2.0e10
gap_eV = 3.2
tunnel_mass = 0.4
hole_dos_mass = 1.0
avalanche_A = 1.0e7
avalanche_B = 1.6e7

# Uniform-speed estimate against the transient calculation
p = hole_density(J, v_sat)
G_donor = gradient(0, N, v_sat, kappa)
G_total = gradient(J, N, v_sat, kappa)
F_donor, W_donor = saturated_layer(0, N, v_sat, kappa, voltage)
F_sat, W_sat = saturated_layer(J, N, v_sat, kappa, voltage)
F_sim, p_sim, U_sim, h = simulate(J, N, W_sat, v_sat, np.inf, kappa)
assert np.allclose(p_sim, p, rtol=1e-6)
assert np.isclose((F_sim[-1] - F_sim[0]) / (W_sat - h), G_total, rtol=1e-6)
assert np.isclose(F_sim[-1], F_sat, rtol=1e-6)
assert np.isclose(U_sim, voltage, rtol=1e-6)
assert max(W_donor, W_sat) < thickness

# Fixed width: compare the peaks of two separate simulations
F_same_width = simulate(0, N, W_sat, v_sat, np.inf, kappa)[0]
width_ratio = F_sim[-1] / F_same_width[-1]
assert np.isclose(width_ratio, 1 + p / N, rtol=1e-6)

# Fixed peak: find the supported voltage without holes
W_same_peak = F_sat / G_donor
F_test, _, U_same_peak, _ = simulate(
    0, N, W_same_peak, v_sat, np.inf, kappa)
assert np.isclose(F_test[-1], F_sat, rtol=1e-6)
assert np.isclose(U_same_peak / U_sim, 1 + p / N, rtol=1e-6)

# Exact equality of the two densities
J_equal = q * N * v_sat
F_equal = simulate(J_equal, N, W_sat, v_sat, np.inf, kappa)[0]
assert np.isclose(F_equal[-1] / F_same_width[-1], 2, rtol=1e-6)

# Field-dependent speed; one percent allows for the first-order grid error
F_mob, W_mob = mobility_layer(J, N, v_sat, mobility, kappa, voltage)
F_hot, W_hot = mobility_layer(
    J, N, hot_speed, hot_mobility, kappa, voltage)
F_profile, p_profile, U_mob, h_mob = simulate(
    J, N, W_mob, v_sat, mobility, kappa)
F_hot_profile, _, U_hot, _ = simulate(
    J, N, W_hot, hot_speed, hot_mobility, kappa)
assert np.isclose(F_profile[-1], F_mob, rtol=0.01)
assert np.isclose(U_mob, voltage, rtol=0.01)
assert np.isclose(F_hot_profile[-1], F_hot, rtol=0.01)
assert np.isclose(U_hot, voltage, rtol=0.01)
assert F_mob > F_sat and p_profile.min() > p
assert max(W_mob, W_hot) < thickness

# Displacement current: differentiate the peak field numerically
dU = 0.1
F_plus, W_plus = saturated_layer(J, N, v_sat, kappa, voltage + dU)
F_minus, W_minus = saturated_layer(J, N, v_sat, kappa, voltage - dU)
J_disp_num = (kappa * eps0_cm * (F_plus - F_minus)
              / (2 * dU) * voltage_rate)
J_disp = kappa * eps0_cm * voltage_rate / W_sat
edge_speed = (W_plus - W_minus) / (2 * dU) * voltage_rate
assert np.isclose(J_disp, J_disp_num, rtol=1e-6)
assert edge_speed < 0.01 * v_sat

# Other neglected effects, using the simulated room-temperature profile
F_perp = saturated_layer(J, N, v_sat, kappa_perp, voltage)[0]
thermal_voltage = const.k * temperature / q
index = np.argmin(abs(F_profile - 0.1 * F_profile[-1]))
diffusion = (mobility * thermal_voltage
             * abs(np.gradient(p_profile, h_mob)[index]) / (J / q))
avalanche = h_mob * np.sum(
    avalanche_A * np.exp(-avalanche_B / F_profile))
N_valence = 2 * (hole_dos_mass * const.m_e * const.k * temperature
                 / (2 * np.pi * const.hbar**2))**1.5 / 1e6
occupation = p_profile[-1] / N_valence
gap = gap_eV / HARTREE_EV
F_au = F_mob / FIELD
tunnel = 4 * np.sqrt(2 * tunnel_mass) * gap**1.5 / (3 * F_au)
# The scaled barrier coordinate runs from 0 to 1
wkb_integral = quad(
    lambda s: np.sqrt(2 * tunnel_mass * gap * (1 - s)), 0, 1)[0]
tunnel_num = 2 * gap / F_au * wkb_integral
assert np.isclose(tunnel, tunnel_num, rtol=1e-6)
assert diffusion < 0.01 and avalanche < 0.01
assert occupation < 0.01 and tunnel > 50

# Contrast doping
G_contrast = gradient(J, N_contrast, v_sat, kappa)
G_contrast_donor = gradient(0, N_contrast, v_sat, kappa)
J_double_contrast = q * N_contrast * v_sat
contrast_width = 100e-4
F_contrast = simulate(
    J, N_contrast, contrast_width, v_sat, np.inf, kappa)[0]
assert np.isclose(F_contrast[-1], G_contrast * contrast_width, rtol=1e-6)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Hole current density", J, "A/cm^2")
show("Saturated hole speed", v_sat, "cm/s")
show("Donor density", N, "cm^-3")
show("Relative permittivity", kappa)
show("Snapshot voltage", voltage / 1000, "kV")
show("Drift-layer thickness", thickness * 1e4, "um")
show("Hole density", p, "cm^-3")
show("Hole density converted", p * 1e-24, "angstrom^-3")
show("Current for exact doubling", J_equal, "A/cm^2")
show("Gradient, donors only", G_donor * 1e-7, "MV/cm per mm")
show("Gradient, donors+holes", G_total * 1e-7, "MV/cm per mm")
show("Gradient ratio", G_total / G_donor)
show("Peak, donors only", F_donor * 1e-6, "MV/cm")
show("Peak, saturated holes", F_sat * 1e-6, "MV/cm")
show("Saturated peak converted", F_sat * 1e-8, "V/angstrom")
show("Peak ratio at fixed voltage", F_sat / F_donor)
show("Width, donors only", W_donor * 1e4, "um")
show("Width, saturated holes", W_sat * 1e4, "um")
show("Peak ratio at fixed width", width_ratio)
show("Voltage ratio at fixed peak, holes/no holes",
     U_sim / U_same_peak)
show("Contrast donor density", N_contrast, "cm^-3")
show("Contrast gradient ratio", G_contrast / G_contrast_donor)
show("Contrast current for doubling", J_double_contrast, "A/cm^2")
show("Low-field mobility", mobility, "cm^2/Vs")
show("Room temperature", temperature, "K")
show("Peak with finite mobility", F_mob * 1e-6, "MV/cm")
show("Width with finite mobility", W_mob * 1e4, "um")
show("Peak rise from finite mobility", 100 * (F_mob / F_sat - 1), "%")
show("Simulated junction hole density", p_profile[-1], "cm^-3")
show("Simulated junction gradient ratio", 1 + p_profile[-1] / N)
show("Simulated mid-layer hole density",
     p_profile[len(p_profile) // 2], "cm^-3")
show("Hot-device temperature", hot_temperature, "K")
show("Hot mobility", hot_mobility, "cm^2/Vs")
show("Hot saturated speed", hot_speed, "cm/s")
show("Hot peak field", F_hot * 1e-6, "MV/cm")
show("Hot depletion width", W_hot * 1e4, "um")
show("Voltage rise rate", voltage_rate * 1e-9, "kV/us")
show("Displacement current density", J_disp, "A/cm^2")
show("Depletion-edge speed", edge_speed, "cm/s")
show("Transverse relative permittivity", kappa_perp)
show("Peak change with transverse value", 100 * (F_perp / F_sat - 1), "%")
show("Diffusion/total hole current at 0.1 peak", diffusion)
show("Avalanche prefactor", avalanche_A, "cm^-1")
show("Avalanche field parameter", avalanche_B * 1e-6, "MV/cm")
show("Avalanche integral, rough", avalanche)
show("Band gap", gap_eV, "eV")
show("Tunnelling mass", tunnel_mass, "electron masses")
show("Tunnelling exponent", tunnel)
show("Hole density-of-states mass", hole_dos_mass, "electron masses")
show("Junction hole density/valence-band density", occupation)
print("all tests passed")
```

Running it gives:

```
Hole current density: 100 A/cm^2
Saturated hole speed: 1e+07 cm/s
Donor density: 6.2e+13 cm^-3
Relative permittivity: 10
Snapshot voltage: 4 kV
Drift-layer thickness: 300 um
Hole density: 6.242e+13 cm^-3
Hole density converted: 6.242e-11 angstrom^-3
Current for exact doubling: 99.33 A/cm^2
Gradient, donors only: 1.122 MV/cm per mm
Gradient, donors+holes: 2.251 MV/cm per mm
Gradient ratio: 2.007
Peak, donors only: 0.2996 MV/cm
Peak, saturated holes: 0.4244 MV/cm
Saturated peak converted: 0.004244 V/angstrom
Peak ratio at fixed voltage: 1.417
Width, donors only: 267 um
Width, saturated holes: 188.5 um
Peak ratio at fixed width: 2.007
Voltage ratio at fixed peak, holes/no holes: 0.4983
Contrast donor density: 2e+14 cm^-3
Contrast gradient ratio: 1.312
Contrast current for doubling: 320.4 A/cm^2
Low-field mobility: 100 cm^2/Vs
Room temperature: 300 K
Peak with finite mobility: 0.4636 MV/cm
Width with finite mobility: 154.1 um
Peak rise from finite mobility: 9.235 %
Simulated junction hole density: 7.592e+13 cm^-3
Simulated junction gradient ratio: 2.224
Simulated mid-layer hole density: 8.593e+13 cm^-3
Hot-device temperature: 425 K
Hot mobility: 50 cm^2/Vs
Hot saturated speed: 8e+06 cm/s
Hot peak field: 0.5137 MV/cm
Hot depletion width: 135.5 um
Voltage rise rate: 20 kV/us
Displacement current density: 0.9394 A/cm^2
Depletion-edge speed: 4.713e+04 cm/s
Transverse relative permittivity: 9.7
Peak change with transverse value: 1.535 %
Diffusion/total hole current at 0.1 peak: 0.000543
Avalanche prefactor: 1e+07 cm^-1
Avalanche field parameter: 16 MV/cm
Avalanche integral, rough: 4.866e-12
Band gap: 3.2 eV
Tunnelling mass: 0.4 electron masses
Tunnelling exponent: 533.5
Hole density-of-states mass: 1 electron masses
Junction hole density/valence-band density: 3.025e-06
all tests passed
```
